# Electrode Self-Energy in a Nonorthogonal Basis and the Coupling ES − H: verification in Python

```python
# Result under test: for nonorthogonal orbitals split into electrode L, device D
# and electrode R (no direct L-R elements), the device block of (z S - H)^-1 is
#   G = [z S_DD - H_DD - Sigma_L - Sigma_R]^-1,
#   Sigma_L = (z S_DL - H_DL) (z S_LL - H_LL)^-1 (z S_LD - H_LD).
# H: Hamiltonian, S: overlap, z = E + i eta: complex energy.
# Gamma = i (Sigma - Sigma^dagger): broadening. T: transmission.
# Energies are in eV. The example is a two-atom constriction between two chains.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, solve_banded

inv = np.linalg.inv


def dag(m):
    return m.conj().T


def rel(x, y):
    return np.linalg.norm(x - y) / np.linalg.norm(y)


# ---------- General matrices: reduction against full inversion ----------
rng = np.random.default_rng(7)
nL, nD, nR = 5, 3, 4
n = nL + nD + nR
L, D, R = slice(0, nL), slice(nL, nL + nD), slice(nL + nD, n)


def random_hermitian():
    m = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    m = (m + dag(m)) / 2
    m[L, R] = 0
    m[R, L] = 0
    return m


H = random_hermitian()
S = np.eye(n) + 0.07 * random_hermitian()
assert np.linalg.eigvalsh(S).min() > 0


def sigma_block(z, Hm, P, mode="full"):
    g = inv(z * S[P, P] - Hm[P, P])
    right = z * S[P, D] - Hm[P, D]
    left = z * S[D, P] - Hm[D, P]
    if mode == "no overlap":
        left, right = -Hm[D, P], -Hm[P, D]
    if mode == "adjoint":
        left = dag(right)
    return left @ g @ right


def reduced_matrix(z, Hm, mode="full"):
    return (z * S[D, D] - Hm[D, D] - sigma_block(z, Hm, L, mode)
            - sigma_block(z, Hm, R, mode))


z0 = 1.3 + 0.2j
G_full = inv(z0 * S - H)[D, D]
err_full = rel(inv(reduced_matrix(z0, H)), G_full)
err_no_overlap = rel(inv(reduced_matrix(z0, H, "no overlap")), G_full)
err_adjoint = rel(inv(reduced_matrix(z0, H, "adjoint")), G_full)
assert err_full < 1e-11
assert err_no_overlap > 1e-2 and err_adjoint > 1e-3

# Generalized eigenvalues must make the reduced matrix singular.
levels = eigh(H, S, eigvals_only=True)


def singularity(E):
    sv = np.linalg.svd(reduced_matrix(E, H), compute_uv=False)
    return sv[-1] / sv[0]


assert max(singularity(E) for E in levels) < 1e-9
assert min(singularity(E) for E in (levels[1:] + levels[:-1]) / 2) > 1e-6

# Moving the energy origin must not change the device Green function.
shift = 4.0
H_shifted = H + shift * S
assert rel(inv(reduced_matrix(z0 + shift, H_shifted)), G_full) < 1e-11
origin_error = rel(inv(reduced_matrix(z0 + shift, H_shifted, "no overlap")),
                   inv(reduced_matrix(z0, H, "no overlap")))
assert origin_error > 1e-2

# Constant-coupling form, broadening at finite eta, and high-energy limits.
X = inv(S[L, L]) @ S[L, D]
W = H[L, L] @ X - H[L, D]
K_LL = z0 * S[L, L] - H[L, L]
gL = inv(K_LL)
sigma_L = sigma_block(z0, H, L)
sigma_const = dag(X) @ K_LL @ X + dag(X) @ W + dag(W) @ X + dag(W) @ gL @ W
assert rel(sigma_const, sigma_L) < 1e-11
gamma_L = 1j * (sigma_L - dag(sigma_L))
gamma_const = (dag(W) @ (1j * (gL - dag(gL))) @ W
               - 2 * z0.imag * dag(X) @ S[L, L] @ X)
assert rel(gamma_const, gamma_L) < 1e-11
z_big = 1e6j
assert rel(z_big * inv(z_big * S - H)[D, D], inv(S)[D, D]) < 1e-4
assert rel(sigma_block(z_big, H, L) / z_big, S[D, L] @ X) < 1e-3

# ---------- Filament model: energies measured from vacuum ----------
onsite, hop, ovl = -4.5, -2.2, 0.15      # electrode chain and device bond
dev_level, hop_c, ovl_c = -4.0, -1.2, 0.08  # device atoms and contacts
E_F = onsite                           # one electron per atom: half-filled band
spacing = 0.25                         # nm
G0 = 2 * const.e**2 / const.h * 1e6    # microsiemens


def surface_g(z):
    z = complex(z)
    a, b = z - onsite, z * ovl - hop
    root = np.sqrt(a * a - 4 * b * b)
    pair = [(a + root) / (2 * b * b), (a - root) / (2 * b * b)]
    if z.imag == 0 and (a * a - 4 * b * b).real < 0:
        return min(pair, key=lambda g: g.imag)
    return min(pair, key=lambda g: abs(b * g))


def device_green(z):
    tau = z * ovl_c - hop_c
    sig = tau**2 * surface_g(z)
    diag, bond = z - dev_level - sig, z * ovl - hop
    return inv(np.array([[diag, bond], [bond, diag]]))


# Direct solution of a long finite chain with damping.
N = 3000
z_chain = -4.1 + 0.02j
size = 2 * N + 2
diagonal = np.full(size, z_chain - onsite)
diagonal[N:N + 2] = z_chain - dev_level
bonds = np.full(size - 1, z_chain * ovl - hop)
bonds[N - 1] = bonds[N + 1] = z_chain * ovl_c - hop_c
band = np.zeros((3, size), complex)
band[0, 1:], band[1], band[2, :-1] = bonds, diagonal, bonds
rhs = np.zeros((size, 2), complex)
rhs[N, 0] = rhs[N + 1, 1] = 1
G_chain = solve_banded((1, 1), band, rhs)[N:N + 2]
err_chain = rel(device_green(z_chain), G_chain)
assert err_chain < 1e-9
band_e = np.zeros((3, N), complex)
band_e[0, 1:] = band_e[2, :-1] = z_chain * ovl - hop
band_e[1] = z_chain - onsite
rhs_e = np.zeros(N, complex)
rhs_e[0] = 1
g_direct = solve_banded((1, 1), band_e, rhs_e)[0]
assert abs(surface_g(z_chain) - g_direct) < 1e-9


def transmission(E, level=dev_level, scale=1.0, U=(0, 0, 0, 0), frozen=None):
    # U: potential energies of left electrode, two device atoms, right electrode.
    # frozen: energy origin at which the overlap term has been dropped.
    e_c = E if frozen is None else frozen
    tL = scale * (e_c * ovl_c - hop_c - ovl_c * (U[0] + U[1]) / 2)
    tR = scale * (e_c * ovl_c - hop_c - ovl_c * (U[2] + U[3]) / 2)
    sL, sR = tL**2 * surface_g(E - U[0]), tR**2 * surface_g(E - U[3])
    bond = E * ovl - hop - ovl * (U[1] + U[2]) / 2
    G = inv(np.array([[E - level - U[1] - sL, bond],
                      [bond, E - level - U[2] - sR]]))
    return 4 * sL.imag * sR.imag * abs(G[0, 1])**2


def bloch_energy(k):
    return (onsite + 2 * hop * np.cos(k)) / (1 + 2 * ovl * np.cos(k))


def wave_matching(E, contact_overlap=ovl_c):
    # Returns reflection, transmission, bond fluxes with E S - H, bond fluxes
    # with -H alone, and the incident flux (all fluxes times hbar).
    a, b, tau = E - onsite, E * ovl - hop, E * contact_overlap - hop_c
    ad = E - dev_level
    k = np.arccos(-a / (2 * b))
    p = np.exp(1j * k)
    M = np.array([[b * p + a, tau, 0, 0], [tau, ad, b, 0],
                  [0, b, ad, tau], [0, 0, tau, a + b * p]])
    r, c1, c2, t = np.linalg.solve(M, [-(b / p + a), -tau, 0, 0])
    c = np.array([1 + r, c1, c2, t])
    pair = (c[:-1].conj() * c[1:]).imag
    flux = 2 * np.array([tau, b, tau]) * pair
    flux_H = -2 * np.array([hop_c, hop, hop_c]) * pair
    # Incident flux: numerical band slope times norm per atom.
    dk = 1e-5
    slope = (bloch_energy(k + dk) - bloch_energy(k - dk)) / (2 * dk)
    incident = slope * (1 + 2 * ovl * np.cos(k))
    return abs(r)**2, abs(t)**2, flux, flux_H, incident


for E in np.linspace(-6.5, -0.6, 25):
    refl, trans, flux, flux_H, incident = wave_matching(E)
    assert abs(refl + trans - 1) < 1e-10
    assert abs(transmission(E) - trans) < 1e-10
    assert np.ptp(flux) < 1e-10
    # Looser only because the band slope is a finite difference.
    assert np.allclose(flux, incident * trans, rtol=0, atol=1e-7)

# With -H alone the flux has the wrong size in the example.
_, trans_F, flux_F, flux_H_F, incident_F = wave_matching(E_F)
true_flux = incident_F * trans_F
assert min(abs(flux_H_F / true_flux - 1)) > 0.1
# It is also unequal between bonds when their overlap-to-H ratios differ:
# here the contacts have no overlap while the other bonds keep theirs.
_, _, flux_0, flux_H_0, _ = wave_matching(E_F, contact_overlap=0.0)
assert np.ptp(flux_0) < 1e-10
assert np.ptp(flux_H_0) > 0.01 * abs(flux_H_0).max()

# Band edges from explicit Bloch energies against the surface function.
bloch = bloch_energy(np.linspace(0, np.pi, 2001))
low, high = bloch.min(), bloch.max()
assert surface_g(low + 1e-3).imag < -1e-6 and surface_g(high - 1e-3).imag < -1e-6
assert abs(surface_g(low - 1e-3).imag) < 1e-12
assert abs(surface_g(high + 1e-3).imag) < 1e-12

# Constant coupling W of the chain spreads over many electrode atoms.
m = 60
near = np.eye(m, k=1) + np.eye(m, k=-1)
first = np.eye(m)[0]
X_c = np.linalg.solve(np.eye(m) + ovl * near, ovl_c * first)
W_c = (onsite * np.eye(m) + hop * near) @ X_c - hop_c * first
for E in (-6.0, -4.5, -2.0):
    b = E * ovl - hop
    k = np.arccos(-(E - onsite) / (2 * b))
    wave = 2 * np.sin(k * np.arange(1, m + 1))
    gamma_W = (W_c @ wave)**2 / (2 * b * np.sin(k))
    gamma_tau = -2 * (E * ovl_c - hop_c)**2 * surface_g(E).imag
    assert abs(gamma_W - gamma_tau) < 1e-9

# Finite damping far outside the band gives a negative broadening.
z_far = -60 + 0.01j
gamma_far = -2 * ((z_far * ovl_c - hop_c)**2 * surface_g(z_far)).imag
assert gamma_far < 0

# A common potential is only a change of energy origin.
assert abs(transmission(E_F + 0.7, U=(0.7,) * 4) - transmission(E_F)) < 1e-11


# Larger device region: two electrode atoms on each side are made explicit.
def extended_transmission(E, ratio):
    tau, b = E * ovl_c - hop_c, E * ovl - hop
    K = np.diag([E - onsite] * 2 + [E - dev_level] * 2 + [E - onsite] * 2)
    K = K.astype(complex)
    for i, v in enumerate([b, tau, b, tau, b]):
        K[i, i + 1] = K[i + 1, i] = v
    for i in range(4):
        K[i, i + 2] = K[i + 2, i] = ratio * tau
    K[1, 4] = K[4, 1] = ratio**2 * tau
    sig = b * b * surface_g(E)
    K[0, 0] -= sig
    K[5, 5] -= sig
    return 4 * sig.imag**2 * abs(inv(K)[0, 5])**2


for E in (-6.0, -4.5, -3.0):
    assert abs(extended_transmission(E, 0.0) - transmission(E)) < 1e-10

# ---------- Numbers of the example ----------
T_F = transmission(E_F)
T_vac = transmission(E_F, frozen=0.0)
assert abs(T_vac / T_F - 1) > 0.1
tau_F = E_F * ovl_c - hop_c
g_F = surface_g(E_F)
sig_F = tau_F**2 * g_F
sig_wrong = hop_c**2 * g_F
offsets = (-1.0, -0.5, 0.0, 0.5, 1.0)
table = [(x, transmission(E_F + x), transmission(E_F + x, frozen=0.0),
          transmission(E_F + x, frozen=E_F)) for x in offsets]
assert max(abs(row[3] / row[1] - 1) for row in table) > 0.02

# ---------- Sizes of neglected effects ----------


def thermal_T(temp):
    kT = const.k * temp / const.e
    x = np.linspace(-25, 25, 1001)
    weight = 1 / (4 * np.cosh(x / 2)**2)
    values = np.array([transmission(E_F + kT * y) for y in x])
    return np.sum(weight * values) * (x[1] - x[0])


def current(volt):
    # Zero-temperature current in microamperes, linear potential drop.
    U = volt * np.array([1 / 2, 1 / 6, -1 / 6, -1 / 2])
    nodes, weights = np.polynomial.legendre.leggauss(30)
    values = [transmission(E_F + volt * y / 2, U=U) for y in nodes]
    return G0 * volt / 2 * np.dot(weights, values)


assert abs(current(1e-3) / (G0 * T_F * 1e-3) - 1) < 1e-4
V_read = 0.1
I_read = current(V_read)
gap = 3 * spacing
field = V_read / (gap * 1e-7) / 1e6
vib_energy, mass_u, decay = 0.020, 63.5, 0.1   # eV, atomic mass units, nm
omega = vib_energy * const.e / const.hbar
u_rms = np.sqrt(const.k * 300 / (mass_u * const.atomic_mass * omega**2)) * 1e9
T_stretch = transmission(E_F, scale=np.exp(-u_rms / decay))
far_ratio = 0.1
T_far = extended_transmission(E_F, far_ratio)
barrier, channels = 2.0, 10
kappa = np.sqrt(2 * const.m_e * barrier * const.e) / const.hbar * 1e-9
G_tunnel = G0 * channels * np.exp(-2 * kappa * gap)

print(f"Random test, error with zS-H coupling: {err_full:.1e}")
print(f"Random test, error with -H coupling: {err_no_overlap:.3f}")
print(f"Random test, error with adjoint coupling: {err_adjoint:.3f}")
print(f"Long chain, error of device Green function: {err_chain:.1e}")
print(f"Electrode onsite energy = Fermi energy: {E_F:.2f} eV")
print(f"Chain hopping element: {hop:.2f} eV; overlap: {ovl:.2f}")
print(f"Device onsite energy: {dev_level:.2f} eV")
print(f"Contact H element: {hop_c:.2f} eV; overlap: {ovl_c:.2f}")
print(f"Band edges: {low:.3f} and {high:.3f} eV")
print(f"Chain b = E s - h at Fermi energy: {E_F * ovl - hop:.4f} eV")
print(f"Contact E S - H at Fermi energy: {tau_F:.4f} eV")
print(f"Surface g at Fermi energy: {g_F.real:.4f} {g_F.imag:+.4f}i 1/eV")
print(f"Self-energy: {sig_F.real:.4f} {sig_F.imag:+.4f}i eV")
print(f"Broadening, correct: {-2 * sig_F.imag:.4f} eV")
print(f"Broadening, ES omitted, vacuum zero: {-2 * sig_wrong.imag:.4f} eV")
print(f"Transmission, correct: {T_F:.4f}")
print(f"Transmission, ES omitted, vacuum zero: {T_vac:.4f}")
print(f"Conductance quantum 2e^2/h: {G0:.3f} uS")
print(f"Conductance, correct: {G0 * T_F:.2f} uS")
print(f"Resistance, correct: {1e3 / (G0 * T_F):.2f} kohm")
print(f"Conductance, ES omitted, vacuum zero: {G0 * T_vac:.2f} uS")
print("E-E_F (eV): T correct, T omitted (vacuum), T omitted (Fermi)")
for x, t1, t2, t3 in table:
    print(f"  {x:+.1f} eV: {t1:.4f}, {t2:.4f}, {t3:.4f}")
print(f"hbar x true flux from band slope: {true_flux:.4f} eV")
print("hbar x bond fluxes, ES-H (eV): "
      + ", ".join(f"{v:.4f}" for v in flux_F))
print("hbar x bond fluxes, -H (eV): "
      + ", ".join(f"{v:.4f}" for v in flux_H_F))
print("Same with -H, zero contact overlap (eV): "
      + ", ".join(f"{v:.4f}" for v in flux_H_0))
print("Constant coupling W, first 4 atoms (eV): "
      + ", ".join(f"{v:.5f}" for v in W_c[:4]))
print(f"Broadening at -60 eV, eta 0.01 eV: {gamma_far:.2e} eV")
print(f"Conductance at 300 K: {G0 * thermal_T(300):.3f} uS")
print(f"Conductance at 358 K: {G0 * thermal_T(358):.3f} uS")
print(f"Read voltage: {V_read:.2f} V; atom spacing: {spacing:.2f} nm")
print(f"Electrode separation: {gap:.2f} nm; field: {field:.2f} MV/cm")
print(f"Read current: {I_read:.4f} uA; I/V: {I_read / V_read:.3f} uS")
for d in (-0.3, 0.3):
    g_level = G0 * transmission(E_F, level=dev_level + d)
    print(f"Conductance, device level {d:+.1f} eV: {g_level:.2f} uS")
print(f"Vibration inputs: {vib_energy * 1e3:.0f} meV, {mass_u:.1f} u")
print(f"Contact decay length: {decay:.2f} nm")
print(f"Thermal rms displacement at 300 K: {u_rms:.4f} nm")
print(f"Conductance, both contacts stretched: {G0 * T_stretch:.2f} uS")
print(f"Farther-neighbour coupling ratio per step: {far_ratio:.2f}")
print(f"Conductance with farther neighbours: {G0 * T_far:.2f} uS")
print(f"Oxide barrier: {barrier:.1f} eV; parallel channels: {channels}")
print(f"Parallel tunnelling, exponential factor only: {G_tunnel:.4f} uS")
print("ALL CHECKS PASSED")
```

Printed output:

```
Random test, error with zS-H coupling: 8.2e-16
Random test, error with -H coupling: 0.232
Random test, error with adjoint coupling: 0.046
Long chain, error of device Green function: 2.3e-16
Electrode onsite energy = Fermi energy: -4.50 eV
Chain hopping element: -2.20 eV; overlap: 0.15
Device onsite energy: -4.00 eV
Contact H element: -1.20 eV; overlap: 0.08
Band edges: -6.846 and -0.143 eV
Chain b = E s - h at Fermi energy: 1.5250 eV
Contact E S - H at Fermi energy: 0.8400 eV
Surface g at Fermi energy: 0.0000 -0.6557i 1/eV
Self-energy: 0.0000 -0.4627i eV
Broadening, correct: 0.9254 eV
Broadening, ES omitted, vacuum zero: 1.8885 eV
Transmission, correct: 0.3650
Transmission, ES omitted, vacuum zero: 0.8554
Conductance quantum 2e^2/h: 77.481 uS
Conductance, correct: 28.28 uS
Resistance, correct: 35.36 kohm
Conductance, ES omitted, vacuum zero: 66.28 uS
E-E_F (eV): T correct, T omitted (vacuum), T omitted (Fermi)
  -1.0 eV: 0.9948, 0.9865, 0.9977
  -0.5 eV: 0.5859, 0.9745, 0.6440
  +0.0 eV: 0.3650, 0.8554, 0.3650
  +0.5 eV: 0.3020, 0.7254, 0.2577
  +1.0 eV: 0.3029, 0.6374, 0.2244
hbar x true flux from band slope: 1.1131 eV
hbar x bond fluxes, ES-H (eV): 1.1131, 1.1131, 1.1131
hbar x bond fluxes, -H (eV): 1.5902, 1.6058, 1.5902
Same with -H, zero contact overlap (eV): 2.6090, 3.7639, 2.6090
Constant coupling W, first 4 atoms (eV): 0.85917, -0.12782, 0.01962, -0.00301
Broadening at -60 eV, eta 0.01 eV: -1.26e-04 eV
Conductance at 300 K: 28.324 uS
Conductance at 358 K: 28.344 uS
Read voltage: 0.10 V; atom spacing: 0.25 nm
Electrode separation: 0.75 nm; field: 1.33 MV/cm
Read current: 2.8286 uA; I/V: 28.286 uS
Conductance, device level -0.3 eV: 24.56 uS
Conductance, device level +0.3 eV: 37.12 uS
Vibration inputs: 20 meV, 63.5 u
Contact decay length: 0.10 nm
Thermal rms displacement at 300 K: 0.0065 nm
Conductance, both contacts stretched: 22.93 uS
Farther-neighbour coupling ratio per step: 0.10
Conductance with farther neighbours: 33.03 uS
Oxide barrier: 2.0 eV; parallel channels: 10
Parallel tunnelling, exponential factor only: 0.0148 uS
ALL CHECKS PASSED
```
